# Quarter-point sampling of an s-like defect band in a cubic supercell: verification in Python

```python
"""Result under test: for an s-like defect band in a simple cubic supercell
(side L), the Bloch energy at fractional wavevector (1/4,1/4,1/4) contains no
hopping from the shells (100), (110), (111); the first survivor is -6 t(200).

Symbols: t(R) hopping between Wannier functions on supercell lattice vector R;
kappa0 decay constant of the isolated trap state; depth its binding energy;
S lattice sum of exp(i k.R - kappa R)/R over R != 0; rho effective range
at the bound level.
Model band: short-range traps in a parabolic conduction band, solved from
kappa - kappa0 - rho (kappa^2 - kappa0^2)/2 = S(k, kappa).
Energies in eV, lengths in angstrom; shifts are relative to the isolated level.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc

# ---------- inputs (rough regime of a neutral electron trap in SiO2) ----------
depth = 1.5          # eV below the conduction band
mass = 0.5           # electron masses
side = 10.0          # angstrom
gap = 9.0            # eV, rough
eps_static = 3.9     # rough
eps_electronic = 2.1  # rough
core_width = 0.5     # angstrom, Gaussian width of a finite trap core
spread = 0.10        # +-10 % inequality of the two face diagonals
density = 2.2        # g/cm3, rough

kin = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e20  # eV angstrom^2
kappa0 = np.sqrt(depth / kin)
GAMMA = (0.0, 0.0, 0.0)
QUARTER = (0.25, 0.25, 0.25)


def members(shell):
    """All distinct permutations and sign changes of a lattice vector."""
    return sorted({tuple(s * c for s, c in zip(signs, perm))
                   for perm in itertools.permutations(shell)
                   for signs in itertools.product((1, -1), repeat=3)})


def phase_sum(shell, kfrac):
    return sum(np.exp(2j * np.pi * np.dot(r, kfrac)) for r in members(shell)).real


# ---------- real-space test on a periodic lattice of 8 x 8 x 8 supercells -----
grid = np.indices((8, 8, 8))


def lattice_energy(hops, signs=(1, 1, 1)):
    """Act with the hopping operator on a quarter wave; return its eigenvalue."""
    wave = np.exp(0.5j * np.pi * sum(s * g for s, g in zip(signs, grid)))
    acted = sum(t * np.roll(wave, tuple(-c for c in r), axis=(0, 1, 2))
                for r, t in hops.items())
    ratio = acted / wave
    assert np.ptp(ratio.real) < 1e-11 and np.max(abs(ratio.imag)) < 1e-11
    return ratio.real.mean()


for shell, expected in (((1, 0, 0), 0), ((1, 1, 0), 0), ((1, 1, 1), 0),
                        ((2, 0, 0), -6), ((2, 1, 0), 0), ((2, 1, 1), 0),
                        ((2, 2, 0), 12), ((2, 2, 1), 0), ((2, 2, 2), -8)):
    value = lattice_energy({r: 0.7 for r in members(shell)})
    assert abs(value - 0.7 * expected) < 1e-11

# Low symmetry: only t(R) = t(-R) is kept, all else random.
rng = np.random.default_rng(4)
random_hops = {}
for shell in ((1, 0, 0), (1, 1, 0), (1, 1, 1)):
    for r in members(shell):
        opposite = tuple(-c for c in r)
        random_hops[r] = random_hops.get(opposite, rng.normal())
single_point = lattice_energy(random_hops)
face_residue = 2 * sum(random_hops[a] - random_hops[b] for a, b in (
    ((1, -1, 0), (1, 1, 0)), ((1, 0, -1), (1, 0, 1)), ((0, 1, -1), (0, 1, 1))))
assert abs(single_point) > 0.1
assert abs(single_point - face_residue) < 1e-11
eight_points = np.mean([lattice_energy(random_hops, s)
                        for s in itertools.product((1, -1), repeat=3)])
assert abs(eight_points) < 1e-11

# Uniqueness: vanishing of all three shell sums forces every cosine to vanish.
cx, cy, cz = sp.symbols("cx cy cz", real=True)
ideal = sp.groebner([cx + cy + cz, cx*cy + cy*cz + cz*cx, cx*cy*cz],
                    cx, cy, cz, order="lex")
assert all(ideal.contains(c**3) for c in (cx, cy, cz))
assert not ideal.contains(sp.Integer(1))

# ---------- band of the periodic array of short-range traps -------------------
axis = np.arange(-6, 7)
vectors = np.array([r for r in itertools.product(axis, repeat=3) if any(r)])
lengths = np.linalg.norm(vectors, axis=1)


def band_shift(kfrac, cell, rho=0.0):
    """Band energy at kfrac minus the isolated level, in eV."""
    weights = np.cos(2 * np.pi * vectors @ np.array(kfrac)) / (lengths * cell)

    def mismatch(kappa):
        return (kappa - kappa0 - 0.5 * rho * (kappa**2 - kappa0**2)
                - np.sum(weights * np.exp(-kappa * lengths * cell)))
    kappa = brentq(mismatch, 0.5 * kappa0, 1.3 * kappa0, xtol=1e-16, rtol=1e-15)
    return -kin * (kappa - kappa0) * (kappa + kappa0)


def hopping_table(cell, mesh=10):
    """Fourier coefficients of the band; this mesh omits the quarter point."""
    half = mesh // 2
    irreducible = {p: band_shift(np.array(p) / mesh, cell) for p in
                   itertools.combinations_with_replacement(range(half + 1), 3)}
    energy = np.empty((mesh,) * 3)
    for p in itertools.product(range(mesh), repeat=3):
        energy[p] = irreducible[tuple(sorted(min(c, mesh - c) for c in p))]
    return np.fft.fftn(energy).real / mesh**3


hop = hopping_table(side)
mean_shift = hop[0, 0, 0]
gamma_shift = band_shift(GAMMA, side)
quarter_shift = band_shift(QUARTER, side)

# Fourier series with all shells must reproduce the separately solved energy.
near = list(itertools.product(range(-4, 5), repeat=3))
series = sum(hop[r] * np.exp(0.5j * np.pi * sum(r)) for r in near).real
assert abs(series - quarter_shift) < 1e-8
even_only = (mean_shift - 6 * hop[2, 0, 0] + 12 * hop[2, 2, 0]
             - 8 * hop[2, 2, 2])
assert abs(even_only - quarter_shift) < 3e-6
assert abs(quarter_shift) < 0.02 * abs(gamma_shift)

# Asymptotic laws, tested in a larger cell where higher shells are small.
big = 9.0 / kappa0
x_big = kappa0 * big
hop_big = hopping_table(big)
unit = 2 * depth / x_big
ratio_t1 = hop_big[1, 0, 0] / (-unit * np.exp(-x_big))
ratio_quarter = band_shift(QUARTER, big) / (3 * unit * np.exp(-2 * x_big))
ratio_mean = hop_big[0, 0, 0] / (
    6 * unit * np.exp(-2 * x_big) * (1 - 1 / (2 * x_big)))
ratio_t4 = hop_big[2, 0, 0] / (
    0.5 * unit * np.exp(-2 * x_big) * (1 - 1 / x_big))
assert abs(ratio_t1 - 1) < 0.01
assert abs(ratio_quarter - 1) < 0.01
assert abs(ratio_mean - 1) < 0.01
assert abs(ratio_t4 - 1) < 0.02

# ---------- independent plane-wave supercell with a finite trap core ----------
# Separable attraction with Gaussian form factor exp(-q^2 width^2 / 2).


def radial(power):
    return quad(lambda q: q**2 * np.exp(-(q * core_width)**2)
                / (q**2 + kappa0**2)**power, 0, 25, epsabs=1e-13,
                epsrel=1e-12, limit=300)[0] / (2 * np.pi**2)


isolated_sum = radial(1)
slope = 4 * np.pi * 2 * kappa0 * radial(2)
rho_core = (1 - slope * np.exp(-(kappa0 * core_width)**2)) / kappa0
waves = np.array(list(itertools.product(range(-20, 21), repeat=3)))


def plane_wave_shift(kfrac):
    q2 = np.sum((waves + np.array(kfrac))**2, axis=1) * (2 * np.pi / side)**2
    form = np.exp(-q2 * core_width**2) / side**3
    kappa = brentq(lambda k: np.sum(form / (q2 + k * k)) - isolated_sum,
                   0.7 * kappa0, 1.3 * kappa0, xtol=1e-15, rtol=1e-14)
    return -kin * (kappa - kappa0) * (kappa + kappa0)


pw_gamma, pw_quarter = plane_wave_shift(GAMMA), plane_wave_shift(QUARTER)
assert abs(pw_gamma / band_shift(GAMMA, side, rho_core) - 1) < 0.02
assert abs(pw_quarter / band_shift(QUARTER, side, rho_core) - 1) < 0.02

# ---------- image-charge energy of the occupied trap --------------------------


def madelung(eta):
    """Potential constant of a unit point charge array plus background, L = 1."""
    g2 = (2 * np.pi * lengths)**2
    return -(np.sum(erfc(eta * lengths) / lengths)
             + np.sum(4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2)))
             - 2 * eta / np.sqrt(np.pi) - np.pi / eta**2)


alpha = madelung(2.0)
assert abs(alpha - madelung(2.6)) < 1e-9
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10  # eV angstrom
# Size of the total-energy term; the potential energy at the trap site is twice it.
image_static = alpha * coulomb / (2 * eps_static * side)
image_electronic = alpha * coulomb / (2 * eps_electronic * side)

# ---------- other neglected effects and equal-accuracy cell -------------------
# Two-band tail if coupling to the valence band supplies the whole inverse mass.
kappa_two_band = kappa0 * np.sqrt(1 - depth / gap)
tail_factor = np.exp((kappa0 - kappa_two_band) * side)
diagonal_residue = 6 * 2 * spread * abs(hop[1, 1, 0])
equal_side = brentq(lambda s: abs(band_shift(GAMMA, s)) - abs(quarter_shift),
                    side, 3 * side)
molar_mass = 60.08  # g/mol of SiO2
atoms = 3 * density * side**3 * 1e-24 / molar_mass * const.N_A

# ---------- printed numbers ---------------------------------------------------
print(f"trap depth                         {depth:.2f} eV")
print(f"effective mass                     {mass:.2f} electron masses")
print(f"supercell side L                   {side:.1f} angstrom")
print(f"atoms in cell at {density} g/cm3       {atoms:.0f}")
print(f"decay constant kappa0              {kappa0:.4f} 1/angstrom")
print(f"kappa0 L                           {kappa0 * side:.3f}")
print("shell: members, phase sum at Gamma, at quarter point, t in eV")
for shell in ((1, 0, 0), (1, 1, 0), (1, 1, 1), (2, 0, 0), (2, 1, 0),
              (2, 1, 1), (2, 2, 0), (2, 2, 2)):
    at_gamma = phase_sum(shell, GAMMA)
    at_quarter = round(phase_sum(shell, QUARTER)) + 0
    print(f"  {shell}: {len(members(shell)):2d}, {at_gamma:3.0f}, "
          f"{at_quarter:3d}, {hop[shell]:+.3e}")
print("level shifts from the isolated trap level:")
print(f"  Gamma point                      {gamma_shift:+.6f} eV")
print(f"  quarter point                    {quarter_shift:+.6f} eV")
print(f"  band mean                        {mean_shift:+.6f} eV")
print(f"Gamma minus band mean              {gamma_shift - mean_shift:+.6f} eV")
print(f"quarter minus band mean            {quarter_shift - mean_shift:+.6f} eV")
print(f"-6 t(200)                          {-6 * hop[2, 0, 0]:+.6f} eV")
print(f"12 t(220)                          {12 * hop[2, 2, 0]:+.6f} eV")
print(f"-8 t(222)                          {-8 * hop[2, 2, 2]:+.6f} eV")
print(f"|Gamma shift / quarter shift|      {abs(gamma_shift/quarter_shift):.0f}")
print(f"L for Gamma to match quarter point {equal_side:.1f} angstrom")
print(f"atom-number ratio of those cells   {(equal_side / side)**3:.1f}")
print(f"solved/asymptotic at kappa0 L =    {x_big:.1f}")
print(f"  t(100), t(200)                   {ratio_t1:.4f}, {ratio_t4:.4f}")
print(f"  quarter shift, mean shift        {ratio_quarter:.4f}, {ratio_mean:.4f}")
print("neglected effects:")
print(f"  core width, effective range      {core_width:.2f}, {rho_core:.3f} angstrom")
print(f"  finite core, Gamma shift         {pw_gamma:+.6f} eV")
print(f"  finite core, quarter shift       {pw_quarter:+.6f} eV")
print(f"  rough SiO2 gap                   {gap:.1f} eV")
print(f"  two-band tail, factor on t(100)  {tail_factor:.2f}")
print(f"  face diagonals unequal by +-     {100 * spread:.0f} %")
print(f"  residue from unequal diagonals   {diagonal_residue:.6f} eV")
print(f"  Madelung constant                {alpha:.4f}")
print(f"  image energy, permittivity {eps_static}    {image_static:.3f} eV")
print(f"  image energy, permittivity {eps_electronic}    {image_electronic:.3f} eV")
print("checks complete")
```

Printed output:

```
trap depth                         1.50 eV
effective mass                     0.50 electron masses
supercell side L                   10.0 angstrom
atoms in cell at 2.2 g/cm3       66
decay constant kappa0              0.4437 1/angstrom
kappa0 L                           4.437
shell: members, phase sum at Gamma, at quarter point, t in eV
  (1, 0, 0):  6,   6,   0, -7.928e-03
  (1, 1, 0): 12,  12,   0, -7.234e-04
  (1, 1, 1):  8,   8,   0, -1.193e-04
  (2, 0, 0):  6,   6,  -6, +4.052e-05
  (2, 1, 0): 24,  24,   0, +6.316e-06
  (2, 1, 1): 24,  24,   0, +1.410e-06
  (2, 2, 0): 12,  12,  12, +6.418e-07
  (2, 2, 2):  8,   8,  -8, +2.083e-08
level shifts from the isolated trap level:
  Gamma point                      -0.056255 eV
  quarter point                    +0.000274 eV
  band mean                        +0.000510 eV
Gamma minus band mean              -0.056765 eV
quarter minus band mean            -0.000236 eV
-6 t(200)                          -0.000243 eV
12 t(220)                          +0.000008 eV
-8 t(222)                          -0.000000 eV
|Gamma shift / quarter shift|      205
L for Gamma to match quarter point 20.1 angstrom
atom-number ratio of those cells   8.2
solved/asymptotic at kappa0 L =    9.0
  t(100), t(200)                   1.0000, 1.0035
  quarter shift, mean shift        0.9992, 1.0008
neglected effects:
  core width, effective range      0.50, 0.925 angstrom
  finite core, Gamma shift         -0.091610 eV
  finite core, quarter shift       +0.000466 eV
  rough SiO2 gap                   9.0 eV
  two-band tail, factor on t(100)  1.47
  face diagonals unequal by +-     10 %
  residue from unequal diagonals   0.000868 eV
  Madelung constant                2.8373
  image energy, permittivity 3.9    0.524 eV
  image energy, permittivity 2.1    0.973 eV
checks complete
```
